# Wurtzite or zincblende: selecting the stacking of a nanowire layer

## Problem

A III–V nanowire grows one bilayer at a time. Each bilayer starts from a small island, which can continue the crystal below it in wurtzite (W) or in zincblende (Z) stacking. At $T=750$ K the nucleation barrier for wurtzite is 0.05 eV lower than that for zincblende. The two processes have equal kinetic prefactors. What is the probability that the next bilayer is wurtzite?

The following conditions give the question a definite meaning.

- The barriers $B_W$ and $B_Z$ are free energies at the growth temperature, and $D=B_Z-B_W=0.05$ eV.
- The first island to grow safely past its critical size completes the layer before another one forms, and its stacking is then fixed.
- The prefactors include everything that multiplies the Boltzmann factor, in particular the number of nucleation sites.
- $D$ does not change while the layer waits to nucleate.

## A tempting solution

The thermal energy is $kT=0.06463$ eV, so $D/kT=0.7736$. Zincblende has to climb an extra 0.05 eV, which happens with the Boltzmann factor

$$e^{-D/kT}=e^{-0.7736}=0.4613 .$$

Zincblende therefore forms with probability 0.46, and wurtzite takes the rest:

$$P_W\stackrel{?}{=}1-e^{-D/kT}=0.54 .$$

## Where it fails

Set $D=0$. The two channels are then identical and each must win half the time, yet the expression gives $P_W=0$. For negative $D$ it even gives a negative probability.

The Boltzmann factor was computed correctly but misread. With rates $k_s=A_s e^{-B_s/kT}$ and $A_W=A_Z$,

$$\frac{k_Z}{k_W}=\frac{e^{-B_Z/kT}}{e^{-B_W/kT}}=e^{-(B_Z-B_W)/kT}=e^{-D/kT}.$$

The number 0.4613 is the zincblende rate measured against the wurtzite rate. A probability measures it against the sum of both rates. For every 100 wurtzite nuclei there are about 46 zincblende nuclei, out of 146 in all.

## The right solution

Let $S(t)$ be the probability that no successful nucleus has appeared by time $t$. In a short interval $dt$ one appears with probability $(k_W+k_Z)\,dt$, so

$$\frac{dS}{dt}=-(k_W+k_Z)S,\qquad S(0)=1,\qquad S(t)=e^{-(k_W+k_Z)t}.$$

Wurtzite wins in the interval $dt$ if nothing has happened before and a wurtzite nucleus appears then. Adding these exclusive possibilities gives

$$P_W=\int_0^\infty k_W e^{-(k_W+k_Z)t}\,dt=\frac{k_W}{k_W+k_Z}.$$

Dividing numerator and denominator by $k_W$ and inserting the rate ratio,

$$P_W=\frac{1}{1+(A_Z/A_W)\,e^{-D/kT}}
\;\longrightarrow\;
\boxed{P_W=\frac{1}{1+e^{-D/kT}}}\qquad (A_W=A_Z).$$

For the stated numbers,

$$P_W=\frac{1}{1+0.4613}=0.684\approx 0.68,\qquad P_Z\approx 0.32 .$$

**Limits.** For $|D|\ll kT$, the expansion $e^{-D/kT}\approx1-D/kT$ gives $P_W\approx\tfrac12+D/(4kT)$: a small barrier difference produces a small bias about one half. For $D\gg kT$, $P_Z=e^{-D/kT}/(1+e^{-D/kT})\approx e^{-D/kT}$. The tempting solution is thus a good approximation when zincblende is rare, but here $D$ is smaller than $kT$.

**Changing rates.** The droplet on top of a nanowire is depleted when a layer forms and refills afterwards, so the rates vary in time. Suppose both carry the same factor $f(t)$, and define $\theta(t)=\int_0^t f(t')\,dt'$, which grows without bound. Then $S=e^{-(k_W+k_Z)\theta}$, and with $d\theta=f\,dt$

$$P_W=\int_0^\infty k_W f(t)\,e^{-(k_W+k_Z)\theta(t)}\,dt
=\int_0^\infty k_W e^{-(k_W+k_Z)\theta}\,d\theta=\frac{k_W}{k_W+k_Z}.$$

A common factor changes when the layer nucleates, not which stacking it takes.

**Energy or free energy.** Write $B_s=E_s-TS_s$, where $S_s$ is now the entropy part of the barrier. Then

$$e^{-D/kT}=e^{-(E_Z-E_W)/kT}\,e^{(S_Z-S_W)/k}.$$

If the given 0.05 eV were an energy difference, the last factor would belong in the prefactor ratio, and 0.68 would require it to be compensated or equal to one.

## Does an island really have such a rate?

An island gains and loses atoms many times before it succeeds, so the use of one barrier per stacking needs a justification. Let $G_i$ be the free energy of an island of $i$ III–V pairs, with $G_0=0$ for the empty layer. It grows from $i$ to $i+1$ at rate $b_i$ and shrinks back at rate $d_{i+1}$. Detailed balance requires

$$d_{i+1}=b_i\,e^{(G_{i+1}-G_i)/kT}.$$

Feed in empty layers so that the population of the empty state stays at $N_0=1$, and remove islands when they reach a large size $M$, so that $N_M=0$. In the steady state the same net flux $J$ crosses every step of a branch:

$$J=b_iN_i-d_{i+1}N_{i+1}.$$

Put $N_i=u_ie^{-G_i/kT}$. The second term becomes $b_ie^{-G_i/kT}u_{i+1}$, hence

$$J\,\frac{e^{G_i/kT}}{b_i}=u_i-u_{i+1}.$$

Summing from $i=0$ to $M-1$ makes the right side telescope to $u_0-u_M=1$:

$$\frac1J=\sum_{i=0}^{M-1}\frac{e^{G_i/kT}}{b_i}.$$

Every layer fed in eventually leaves through one branch or the other, so $P_W=J_W/(J_W+J_Z)$. The sum is dominated by sizes near the top of the barrier, which is why $J$ has the form $Ae^{-B/kT}$.

Equal prefactors arise, for example, when both branches have the same $b_i$ and every wurtzite island lies lower than the zincblende island of equal size by $D$. All terms with $i\ge1$ then differ by the factor $e^{-D/kT}$. The term $i=0$ does not shift, but for a barrier of 1.20 eV it is smaller than the sum by roughly $e^{-1.20/0.06463}\sim10^{-8}$. Solving the linear equations for the winning probability in this two-branch chain, with $b_i\propto\sqrt i$ for $i\ge1$ and islands counted as grown at 60 pairs, gives 0.6843, in agreement with the boxed formula.

## When the prefactors are not equal

A simple island model shows what a difference in shape of the two barriers does. Take

$$G_s(i)=-m_s i+g_s\sqrt i,\qquad m_Z=\mu,\qquad m_W=\mu-\psi .$$

Here $\mu$ is the supersaturation, the free energy gained per pair on joining zincblende. Wurtzite gains less by the stacking cost $\psi$. The coefficient $g_s$ describes the cost of the island edge, whose length grows as $\sqrt i$. Setting the derivative to zero,

$$-m_s+\frac{g_s}{2\sqrt{i_s^*}}=0\quad\Rightarrow\quad i_s^*=\left(\frac{g_s}{2m_s}\right)^2,$$

$$B_s=-m_s\frac{g_s^2}{4m_s^2}+\frac{g_s^2}{2m_s}=\frac{g_s^2}{4m_s}=m_si_s^* .$$

Take $\mu=0.20$ eV, $\psi=0.02$ eV, $B_Z=1.20$ eV and $B_W=1.15$ eV. Solving $g_s=\sqrt{4m_sB_s}$ gives

$$g_Z=\sqrt{4(0.20)(1.20)}=0.980\text{ eV},\qquad g_W=\sqrt{4(0.18)(1.15)}=0.910\text{ eV}.$$

The critical islands have 6.0 and 6.4 pairs. Wurtzite has the smaller driving energy, so at equal edge coefficients its barrier would be the higher one. In this model its advantage comes from the cheaper edge.

For the prefactors, let $x=\sqrt i$ and $x_s^*=\sqrt{i_s^*}=g_s/2m_s$. Completing the square,

$$G_s=-m_sx^2+2m_sx_s^*x=B_s-m_s(x-x_s^*)^2 .$$

Let islands collect atoms in proportion to their edge, $b_i=b\sqrt i=bx$, with the same $b$ for both stackings. Replacing the sum by an integral and using $di=2x\,dx$,

$$\frac1{J_s}\approx\int\frac{e^{G_s/kT}}{bx}\,2x\,dx
=\frac2b e^{B_s/kT}\int e^{-m_s(x-x_s^*)^2/kT}dx
\approx\frac2b\sqrt{\frac{\pi kT}{m_s}}\;e^{B_s/kT}.$$

The Gaussian limits may be extended to infinity because $B_s\gg kT$. Thus $A_s=(b/2)\sqrt{m_s/(\pi kT)}$ and

$$\frac{A_W}{A_Z}=\sqrt{\frac{\mu-\psi}{\mu}}=\sqrt{0.90}=0.949,
\qquad P_W=\frac1{1+0.4613/0.9487}=0.673 .$$

The full chain with these two free-energy curves also gives 0.673. Two effects combine in the ratio. As a function of $i$, the wurtzite barrier is flatter at the top, with $|G_s''|=m_s/(2i_s^*)$, so islands linger there; this alone would give $\sqrt{0.90\times6.0/6.39}=0.919$. The larger wurtzite critical island also collects atoms faster, by $\sqrt{6.39/6.0}=1.032$, and the product is 0.949. The effect on $P_W$ is about 0.01.

## How firm is 0.68?

**Barrier difference.** With $y=e^{-D/kT}$ and $P_W=1/(1+y)$, at fixed temperature $dy/dD=-y/kT$, so

$$\frac{dP_W}{dD}=\frac{y}{kT(1+y)^2}=\frac{P_W(1-P_W)}{kT}
=\frac{0.6843\times0.3157}{0.06463\text{ eV}}=3.34\text{ eV}^{-1}.$$

An error of 0.01 eV in $D$ moves $P_W$ by about 0.03: it is 0.65 for $D=0.04$ eV and 0.72 for $D=0.06$ eV. Half a unit in the second digit of 0.68, a change of 0.005, corresponds to only 1.5 meV in $D$.

**Temperature.** At fixed $D$, $P_W$ is 0.689 at 730 K and 0.680 at 770 K. Under this condition heating brings the rates closer together, and a 20 K error matters less than a 0.01 eV error in $D$. If the two barriers differ in entropy, $D$ itself changes with temperature, and that change has to be included.

**Supersaturation.** At fixed edge coefficients, $dB_s/d\mu=-g_s^2/(4m_s^2)=-i_s^*$. Therefore

$$\frac{dD}{d\mu}=-i_Z^*+i_W^*=0.39 .$$

Raising $\mu$ lowers both barriers, and it lowers the one with the larger critical island more. Between $\mu=0.18$ and 0.22 eV, $D$ rises from 0.040 to 0.056 eV, and the equal-prefactor $P_W$ from 0.65 to 0.70. Refilling of the droplet thus cancels as a common factor, but not through this change of $D$. The slope 0.39 belongs to $\mu=0.20$ eV and the rise is local: the two critical sizes become equal when $g_Z/\mu=g_W/(\mu-\psi)$, at $\mu\approx0.28$ eV, and above that $D$ falls again. These statements concern rim nucleation only; the interior channels treated next also shift with $\mu$.

**Nucleation sites.** The barriers above refer to islands at the rim of the wire's top face. Islands may also form in its interior, where there are more sites. For a radius of 20 nm and a site spacing of 0.40 nm, a count on a triangular lattice gives 342 rim and 8719 interior sites, a ratio of 25.5. Assume an interior zincblende barrier of 1.50 eV. Interior wurtzite, with the same edge coefficient, has $B=1.50\times0.20/0.18=1.667$ eV, since $B=g^2/4m$.

Rates of channels with the same stacking add. In units of the rim zincblende rate, and with equal prefactors per site,

$$w_Z=1+25.5\,e^{-(1.50-1.20)/kT}=1.246,$$

$$w_W=e^{0.05/kT}+25.5\,e^{-(1.667-1.20)/kT}=2.186,$$

$$P_W=\frac{2.186}{2.186+1.246}=0.637 .$$

Including the factor 0.949 for both wurtzite channels lowers this to 0.625. Among the corrections sized here, interior nucleation is the largest, and it depends strongly on the assumed 1.50 eV: with 1.40 eV the same calculation, including the factor 0.949, gives $P_W=0.50$. Were the interior zincblende barrier as low as the rim one, the 25-fold site number would outweigh the rim preference for wurtzite, and zincblende would be favoured.

## From one layer to a wire

A probability of 0.68 per layer does not make a wurtzite wire. If layers are selected independently, a wurtzite run that has begun has length $n$ with probability $P_W^{\,n-1}(1-P_W)$. Since $\sum_{n\ge1}nP_W^{\,n-1}=1/(1-P_W)^2$, the mean length is

$$\langle n\rangle=\frac{1-P_W}{(1-P_W)^2}=\frac1{1-P_W}=\frac1{0.3157}=3.2\text{ layers}.$$

Ten given layers are all wurtzite with probability $P_W^{10}=0.0225$, about one case in 44. To find the barrier difference for a wanted $P_W$, rewrite the boxed formula as $e^{-D/kT}=(1-P_W)/P_W$, so that

$$D=kT\ln\frac{P_W}{1-P_W}.$$

For $P_W=0.99$ at 750 K this is 0.297 eV, six times the given difference. This requirement holds for equal prefactors. The run length and the ten-layer probability also assume independent layers.

## Beside real nanowires

The numbers are rough round values in the regime of gold-catalysed GaAs nanowires, which grow at around 750 K (477 °C). Bulk GaAs is zincblende, yet its nanowires can contain wurtzite, which fits a choice made during nucleation rather than by bulk stability. The supersaturation, edge coefficients and interior barrier are model inputs, not measured properties of a particular wire, and a smooth edge energy is crude for an island of six pairs. In real growth the barrier difference need not stay constant, because the droplet's composition and shape can change. For rim nucleation with equal prefactors, the 0.02 eV changes of $\mu$ considered here move $P_W$ between 0.65 and 0.70. At $\mu=0.20$ eV and with the assumed interior zincblende barrier of 1.50 eV, interior nucleation and unequal prefactors together bring it to about 0.62. Changes of droplet shape, correlations between successive layers and later changes of stacking are not sized by this model. The numerical output below lists the values used.

## Values computed for the example and the checks

```
Temperature: 750 K = 477 deg C
Thermal energy kT: 0.06463 eV
Barrier difference D: 0.050 eV = 4.82 kJ/mol
D/kT: 0.7736 (dimensionless)
Boltzmann factor exp(-D/kT): 0.4613 (dimensionless)
Rate ratio W/Z: 2.168 (dimensionless)
Wurtzite selection probability: 0.6843 (dimensionless)
Zincblende selection probability: 0.3157 (dimensionless)
Equal-prefactor island-chain probability: 0.6843 (dimensionless)
Race with changing common rate: 0.6843 (dimensionless)
Supersaturation mu: 0.20 eV per pair
Wurtzite stacking cost psi: 0.02 eV per pair
Rim barriers Z, W: 1.20, 1.15 eV
Edge coefficients Z, W: 0.9798, 0.9099 eV
Critical sizes Z, W: 6.00, 6.39 pairs
Prefactor ratio W/Z: 0.9487 (dimensionless)
P_W with unequal prefactors, formula: 0.6728 (dimensionless)
P_W with unequal prefactors, island chain: 0.6728 (dimensionless)
Sensitivity dP_W/dD: 3.343 per eV
P_W at D = 0.04, 0.06 eV: 0.6500, 0.7167
P_W at 730, 770 K: 0.6889, 0.6799
Derivative dD/dmu: 0.389 (dimensionless)
D at mu = 0.18, 0.22 eV: 0.0396, 0.0559 eV
P_W at mu = 0.18, 0.22 eV: 0.6485, 0.7037
Wire radius, site spacing: 20.0, 0.40 nm
Rim, interior sites: 342, 8719 (counts)
Interior/rim site ratio: 25.49 (dimensionless)
Interior barriers Z, W: 1.500, 1.667 eV
Total relative rates W, Z with interior: 2.186, 1.246
P_W with interior nucleation: 0.6370 (dimensionless)
P_W with interior and unequal prefactors: 0.6248 (dimensionless)
P_W from sampled four-channel race: 0.6245 (dimensionless)
Mean wurtzite run, formula: 3.17 layers
Mean wurtzite run, sampled: 3.17 layers
Probability of ten wurtzite layers: 0.0225 (dimensionless)
D needed for P_W = 0.99: 0.297 eV
```
